# Why SCF Does Not Break a Symmetry by Itself

**Q.** I stretched linear H₃⁺ to 4 bohr between neighbours and ran unrestricted Hartree–Fock (UHF) in the 6-31G basis from the core-Hamiltonian guess. It converged to \(-1.96150791\) Ry with equal α and β densities. UHF lets the spins differ, so if a lower spin-polarized state existed, the iteration would have found it.

**A.** One exists with one electron of each spin, at \(-2.09605764\) Ry; direct BFGS minimization over the two orbitals from random starts reaches it. States with both spins parallel are a separate calculation and are not compared here. Your iteration missed it because of a property of the map.

Use Rydberg units (kinetic energy \(-\nabla^2\), repulsion \(2/r_{12}\)), real orbitals, a Löwdin-orthonormal basis and \(D=(D^\alpha,D^\beta)\) with the Frobenius norm. With one-electron matrix \(h\) and integrals \((pq|rs)\),
\[F^\sigma=h+J[D^\alpha+D^\beta]-K[D^\sigma],\quad J[D]_{pq}=\sum_{rs}(pq|rs)D_{rs},\quad K[D]_{pq}=\sum_{rs}(pr|sq)D_{rs}.\]
With one electron per spin, the SCF map \(G(D)^\sigma\) is the projector on the lowest eigenvector of \(F^\sigma\). The residual is \(R=G(D)-D\).

A spatial symmetry \(g\), here inversion \(P\), acts as \(D^\sigma\to UD^\sigma U^T\) with \(U\) orthogonal, \(UhU^T=h\) and \((pq|rs)=\sum U_{pa}U_{qb}U_{rc}U_{sd}(ab|cd)\). Insert this in \(J\) and use \(U^TU=1\) in the sums over \(r,s\):
\[J[UDU^T]_{pq}=\sum U_{pa}U_{qb}(ab|cd)\,(U^TUDU^TU)_{cd}=(UJ[D]U^T)_{pq}.\]
The same lines hold for \(K\), so \(F[gD]=UF[D]U^T\). If \(Fc=\varepsilon c\), then \(UFU^T(Uc)=\varepsilon Uc\): the levels are unchanged and the vectors are mapped. If the occupied level is separated by a gap from the next one, its projector is unique, and
\[G(gD)=gG(D).\]
For the spin flip \(\theta\), which swaps \(D^\alpha\) and \(D^\beta\), \(J\) sees an unchanged sum and the two \(K\) terms trade places, so the two \(F^\sigma\) swap and the same relation follows.

**Q.** That is the bare map. I use a mixer with a history, and it extrapolates.

**A.** Compare a run from \(D_0\) with a run from \(gD_0\), and suppose all inputs so far are related by \(g\). The residuals are too, since \(G(gD)-gD=gR\). Write \(\Delta D_k=D_{k+1}-D_k\), and likewise \(\Delta R_k\).

Simple mixing gives \(gD_n+\alpha gR_n=g(D_n+\alpha R_n)\).

Pulay mixing takes \(D_{n+1}=D_n+\alpha R_n-\sum_k\gamma_k(\Delta D_k+\alpha\Delta R_k)\), with \(\gamma\) minimizing \(|R_n-\sum_k\gamma_k\Delta R_k|\). The minimizer (of least length, if there are several) depends on inner products of residuals, which the orthogonal \(g\) preserves. Both runs have the same \(\gamma\), and the step is mapped by \(g\).

Broyden's second method takes \(D_{n+1}=D_n+H_nR_n\), \(H_0=\alpha 1\), and
\[H'=H-\frac{(\Delta D+H\Delta R)\,\Delta R^T}{|\Delta R|^2}.\]
Replacing \(H\to gHg^T\), \(\Delta D\to g\Delta D\), \(\Delta R\to g\Delta R\) gives \(H'\to gH'g^T\), because \(g^Tg=1\). The step becomes \(gHg^TgR=g(HR)\).

A preconditioner \(R^\sigma\to AR^\sigma A\) with \(A\) commuting with \(U\), the same for both spins, passes because \(AURU^TA=U(ARA)U^T\).

By induction the second run is the image of the first. If \(gD_0=D_0\), the two runs are one run, so \(gD_n=D_n\) for every \(n\) in exact arithmetic, and any limit is symmetric. The energy of other states never enters. Your guess had both \(\theta\) and \(P\) symmetry, so its limit was the restricted (RHF) solution.

**Q.** Then every linear mixer is trapped?

**A.** No. The proof needed invariant inner products and a preconditioner or \(H_0\) that commutes with \(g\). Measure asymmetry by the norm of the odd part \((D-gD)/2\). Mix α with 0.5 and β with 0.4 from the core guess, where \(R^\alpha=R^\beta\). Then \(D_1-\theta D_1=(0.1R^\alpha,-0.1R^\alpha)\), and the odd part is \(0.05|R|\), here 0.0403 after one step. That mixer still commutes with \(P\), so from this guess it stays \(P\)-symmetric in exact arithmetic and cannot reach a state that breaks \(P\), as the state at \(-2.09605764\) Ry does.

**Q.** A computer is not exact. Rounding should tip the density off the symmetric point.

**A.** It can, at a calculable rate. Let \(D_*\) be the RHF fixed point and \(\mathcal J\) the Jacobian of \(G\) there. Differentiating \(G(D_*+tgv)=gG(D_*+tv)\) at \(t=0\) gives \(\mathcal Jg=g\mathcal J\). If \(gv=\pm v\), then \(g\mathcal Jv=\mathcal Jgv=\pm\mathcal Jv\), so to first order the four sectors of \(\theta\) and \(P\) parity evolve separately.

Let \(i\) be the occupied RHF orbital, \(a,b\) virtual ones, \(\Delta_a=\varepsilon_a-\varepsilon_i>0\). First-order perturbation theory changes \(i\) by \(-\sum_a|a\rangle\,\delta F_{ai}/\Delta_a\), so every output change has the form \(m=\sum_ax_a(|a\rangle\langle i|+|i\rangle\langle a|)\). An eigenvector with nonzero eigenvalue lies in the range of \(\mathcal J\), so it has this form too. Put \(\delta D^\alpha=m\), \(\delta D^\beta=sm\), \(s=\pm1\), so that \(\delta F^\alpha=(1+s)J[m]-K[m]\). The two terms of \(m\) give
\[J[m]_{ai}=2\sum_b(ai|bi)x_b,\qquad K[m]_{ai}=\sum_b\big[(ab|ii)+(ai|bi)\big]x_b\equiv(Mx)_a .\]
With \(x^{\rm out}_a=-\delta F^\alpha_{ai}/\Delta_a\), \(\Delta\) the diagonal matrix of the \(\Delta_a\) and \(W_{ab}=(ai|bi)\),
\[x^{\rm out}=\Delta^{-1}Mx\quad(\text{spin}, s=-1),\qquad x^{\rm out}=-\Delta^{-1}(4W-M)x\quad(\text{charge}, s=+1).\]
For an eigenvalue \(\lambda\), simple mixing gives \(x+\alpha(\lambda x-x)=\mu x\) with \(\mu=1-\alpha+\alpha\lambda\). For \(\alpha>0\), \(\mu>1\) is equivalent to \(\lambda>1\).

**Q.** How is \(\lambda>1\) tied to a lower state?

**A.** Through the energy,
\[E=\sum_\sigma{\rm tr}\,hD^\sigma+\tfrac12{\rm tr}\,D^tJ[D^t]-\tfrac12\sum_\sigma{\rm tr}\,D^\sigma K[D^\sigma]+E_{nn},\]
with \(D^t=D^\alpha+D^\beta\) and \(E_{nn}\) the nuclear repulsion. It is quadratic in \(D\) and its gradient is \(F^\sigma\), so
\[E-E_0=\sum_\sigma{\rm tr}\,F\delta D^\sigma+\tfrac12{\rm tr}\,\delta D^tJ[\delta D^t]-\tfrac12\sum_\sigma{\rm tr}\,\delta D^\sigma K[\delta D^\sigma].\]
Rotate the orbitals oppositely, \((i\pm u)/\sqrt{1+|x|^2}\) with \(u=\sum_ax_a|a\rangle\). Expanding the projector,
\[\delta D^{\alpha,\beta}=\pm m+|u\rangle\langle u|-|x|^2|i\rangle\langle i|+O(x^3).\]
\(F\) is diagonal in the orbitals, so \({\rm tr}\,Fm=0\), and each spin contributes \(\sum_ax_a^2\varepsilon_a-|x|^2\varepsilon_i=x^T\Delta x\). The total \(\delta D^t\) is of second order, so the \(J\) term is of fourth order. For exchange, \({\rm tr}\,mK[m]=2\sum_ax_aK[m]_{ai}=2x^TMx\) per spin, and \(-\tfrac12\cdot2\cdot2x^TMx=-2x^TMx\). Odd orders vanish because \(\theta\) sends \(x\to-x\) at equal energy. Hence
\[E-E_0=2x^T(\Delta-M)x+O(x^4).\]
Set \(y=\Delta^{1/2}x\) and \(S=\Delta^{-1/2}M\Delta^{-1/2}\); then \(x^T(\Delta-M)x=y^T(1-S)y\). The symmetric \(S\) equals \(\Delta^{1/2}(\Delta^{-1}M)\Delta^{-1/2}\), so it has the eigenvalues \(\lambda\). A downhill direction of this real, collinear kind exists at second order exactly when the largest \(\lambda\) exceeds 1. If all \(\lambda<1\), RHF is a local minimum in this sector, which leaves distant minima undecided.

**Q.** So at a saddle noise does grow, and I am right after all.

**A.** Only if the run is not stopped first. At 4 bohr, diagonalizing \(S\) gives largest spin eigenvalues 1.80145 (\(P\)-odd) and 1.31134 (\(P\)-even): two unstable directions. For the first, with \(|x|=1\), \(x^T\Delta x=0.473556\) Ry and \(x^TMx=0.853087\) Ry, so
\[\lambda=\frac{0.853087}{0.473556}=1.80145,\qquad 2(0.473556-0.853087)=-0.75906\ {\rm Ry}.\]
With \(\alpha=0.5\), \(\mu=0.5+0.5\times1.801450=1.400725\) and \(\ln\mu=0.336990\). The charge eigenvalues lie between \(-0.28012\) and \(0.20455\), so \(|\mu|<1\) there and the symmetric error decays.

In the linear regime a seed \(\epsilon\) reaches size \(\eta\) when \(\epsilon\mu^n=\eta\), that is \(n=\ln(\eta/\epsilon)/\ln\mu\). For \(10^{-12}\to10^{-3}\) this is \(\ln(10^{9})/0.336990=61.5\); simple mixing from RHF with that seed passes \(10^{-3}\) at step 62.

Now start from the core guess. If both spins go through identical floating-point operations, the seed is zero: over 1000 steps the \(\theta\)-odd part is 0.0. To admit real rounding, diagonalize \(F^\beta\) in a randomly rotated basis, which leaves the mathematics unchanged. The numbers that follow are for one such rotation; the size of the seed depends on the rotation. At step 67 the odd part grows by 1.400725 per step, and dividing it by \(\mu^{67}\) gives an effective seed of \(2.2\times10^{-16}\). The threshold \(|R|<10^{-6}\) is met at step 21, where the odd part is
\[2.2\times10^{-16}\,e^{21\times0.336990}=2.6\times10^{-13}.\]
Its share of the residual is this times \(\lambda-1\), far below the threshold. The run stops at \(-1.96150791\) Ry, your number. Ignoring the threshold, the odd part passes 0.1 at step 101, against \(\ln(10^{15})/0.336990=102.5\) for the smaller seed \(10^{-16}\), and UHF is converged at step 150. The gain is
\[-1.96150791+2.09605764=0.134550\ {\rm Ry}=1.83\ {\rm eV},\]
with Löwdin spin populations \(-0.754,\ 0.000,\ +0.754\). The image under \(\theta\) or \(P\) has the opposite signs and the same energy, and is a fixed point by \(G(gD)=gG(D)\).

**Q.** And at shorter distances?

**A.** At 1.4 bohr \(\lambda=0.8233\) and \(\mu=0.9116\), so a seed decays. Brent's root finder puts \(\lambda=1\) at 1.963 bohr in this basis. Direct minimization reproduces RHF 0.2 bohr below that, to about \(10^{-13}\) Ry, and lies 0.003949 Ry under RHF 0.2 bohr above it. At 2.0 bohr RHF is already a saddle, but \(\lambda=1.011683\) gives \(\mu=1.005841\). Since \(\ln\mu\to0\) at the onset, \(n\) diverges there.

**Q.** Pulay is faster. Would it not escape faster?

**A.** It minimizes \(|R|\), which vanishes at a saddle as well. On one linear mode the residual is \(r=(\lambda-1)x\) and \(x+\alpha r=\mu x\). Take \(x_0=\epsilon\), \(x_1=\mu\epsilon\). The residual norm is zero for \(\gamma=r_1/(r_1-r_0)=\mu/(\mu-1)\), and
\[x_2=\mu x_1-\gamma\mu(x_1-x_0)=\mu^2\epsilon-\frac{\mu}{\mu-1}\,\mu(\mu-1)\epsilon=0 .\]
It extrapolates back to the saddle. At 4 bohr a deliberate seed of \(10^{-3}\) on the unstable mode returned to RHF, with \(|R|<10^{-8}\) at step 7. The argument is linear and says nothing about large seeds.

**Q.** I have seen a symmetric guess lose its symmetry in one step.

**A.** With a mixer that commutes with the symmetry, that can happen only when the gap condition fails. Whether a given symmetry is then lost depends on the vector that gets filled; in the following case the loss is forced. Take equilateral H₃⁺ of side 4 bohr with both electrons α, and an input built from the core-Hamiltonian orbitals, with the a₁′ orbital filled and each e′ orbital half filled. The input is invariant under the threefold rotation \(C\), and the α levels are \(-1.66160\), \(-1.14964\), \(-1.14964\) Ry. Integer filling must pick one unit vector \(v\) of the pair, and \(C\) turns it by \(120^\circ\) within the pair. The a₁′ parts cancel, and
\[|CDC^T-D|^2=1+1-2(v\cdot Cv)^2=2\sin^2120^\circ ,\]
so the change is 1.224745 whichever \(v\) the diagonalizer returns. Half filling of both gives half the projector on the whole pair and keeps the symmetry. The energy cannot choose \(v\): with a₁′ fixed it is a quadratic form in \(v\), and a quadratic form on the pair that is invariant under a \(120^\circ\) turn is the same for every unit \(v\).

**Q.** What should I do?

**A.** After convergence, compute the largest \(\lambda\), and if it exceeds 1, displace along its eigenvector and continue with simple mixing, under which the displacement grows by \(\mu\) per step. Make the displacement \(\epsilon\) large enough that its residual \((\lambda-1)\epsilon\) lies above the threshold, which matters near the onset, and test the stability of the new solution as well; Pulay mixing pulled a \(10^{-3}\) displacement back to the saddle. Without that analysis, keep simple mixing and add a kick that breaks every symmetry. Only the symmetries that the minimum lacks must be broken, but they are not known beforehand, and the induction applies to each \(g\) separately: a guess with unequal spins but \(P\) symmetry kept a \(P\)-odd part of at most \(6.2\times10^{-12}\) over 30 steps (amplified rounding, zero in exact arithmetic), while the UHF state at \(-2.09605764\) Ry has a \(P\)-odd part of 0.9507. A random kick of norm 0.1 with simple mixing reached \(-2.09605764\) Ry, though only at step 370. A finite-difference Jacobian at the UHF solution has largest eigenvalue 0.9512, so under simple mixing an error along that mode shrinks only by \(\mu=0.5+0.5\times0.9512=0.9756\) per step.
